# Classical Deflection by a Screened Repulsive Potential and Its Rutherford Limit: test program

```python
"""
Classical deflection by a screened repulsive potential.

Result under test, in the centre-of-mass frame:
  theta = pi - 2 p Int_{r0}^{inf} dr / (r^2 sqrt(1 - V(r)/E - p^2/r^2)),
and tan(theta/2) = d/(2p), d = C/E, when V = C/r.
Symbols: p impact parameter, E centre-of-mass energy, r0 closest distance,
C = Z1 Z2 e^2 (Gaussian), V = (C/r) sum_i A_i exp(-B_i r/a),
a screening length, M1 and M2 projectile and target masses.
Working units: angstrom, eV, atomic mass unit; the time unit follows.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import k1

# Boron on silicon, Moliere screening function, Firsov screening length
Z1, Z2, M1, M2 = 5, 14, 11.0, 28.0
E_LAB = 1.0e4
A = np.array([0.35, 0.55, 0.10])
B = np.array([0.3, 1.2, 6.0])
E2 = const.e / (4 * np.pi * const.epsilon_0) * 1e10
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
C = Z1 * Z2 * E2
a_screen = ((9 * np.pi**2 / 128) ** (1 / 3) * BOHR
            / (np.sqrt(Z1) + np.sqrt(Z2)) ** (2 / 3))
mu = M1 * M2 / (M1 + M2)
E_cm = E_LAB * M2 / (M1 + M2)
d = C / E_cm
v0 = np.sqrt(2 * E_LAB / M1)


def screened(a):
    """Return the screened potential with screening length a."""
    def potential(r):
        r = np.asarray(r, dtype=float)
        return C / r * (np.exp(-r[..., None] * B / a) @ A)
    return potential


def coulomb(r):
    return C / r


V = screened(a_screen)


def closest(p, energy, potential):
    """Turning point; it lies between p and p + C/energy."""
    def g(r):
        return float(1 - potential(r) / energy - (p / r) ** 2)
    return brentq(g, p, p + C / energy, xtol=1e-16, rtol=1e-15)


def inverse_root(alpha, p, energy, potential, r0):
    """Regular integrand (1+h)^(-1/2) after r = r0/sin(alpha)."""
    drop = potential(r0) - potential(r0 / np.sin(alpha))
    h = drop * r0**2 / (energy * p**2 * np.cos(alpha) ** 2)
    return 1 / np.sqrt(1 + h)


nodes, weights = np.polynomial.legendre.leggauss(600)
ALPHA = np.pi / 4 * (nodes + 1)
WEIGHT = np.pi / 4 * weights


def deflection(p, energy, potential):
    r0 = closest(p, energy, potential)
    f = inverse_root(ALPHA, p, energy, potential, r0)
    return 2 * float(WEIGHT @ (1 - f))


def radial_deflection(p, energy, potential):
    """Original radial integral, with r = r0 (1+t^2) for the end point."""
    r0 = closest(p, energy, potential)

    def integrand(t):
        r = r0 * (1 + t * t)
        g = float(1 - potential(r) / energy - (p / r) ** 2)
        return 2 * t * r0 * p / (r**2 * np.sqrt(g))
    value = quad(integrand, 0, np.inf, epsabs=1e-9, epsrel=1e-9, limit=200)[0]
    return np.pi - 2 * value


def trajectory(p):
    """Solve Newton's equations for both atoms in the laboratory frame."""
    start = 15.0

    def rhs(t, y):
        sep = y[0:2] - y[2:4]
        r = np.hypot(sep[0], sep[1])
        strength = C * np.sum(A * np.exp(-B * r / a_screen)
                              * (1 / r**2 + B / (a_screen * r)))
        force = strength * sep / r
        return np.concatenate((y[4:6], y[6:8], force / M1, -force / M2))

    def radial_motion(t, y):
        return np.dot(y[0:2] - y[2:4], y[4:6] - y[6:8])
    radial_motion.direction = 1
    y0 = np.array([-start, p, 0, 0, v0, 0, 0, 0], dtype=float)
    sol = solve_ivp(rhs, (0, 2.2 * start / v0), y0, method="DOP853",
                    rtol=1e-11, atol=1e-12, max_step=0.1 / v0,
                    events=radial_motion)
    assert sol.success and len(sol.y_events[0]) == 1
    near, end = sol.y_events[0][0], sol.y[:, -1]
    sep, rel = near[0:2] - near[2:4], near[4:6] - near[6:8]
    r_min = np.hypot(sep[0], sep[1])
    energy = 0.5 * mu * rel @ rel + float(V(r_min))
    ang_mom = mu * abs(sep[0] * rel[1] - sep[1] * rel[0])
    out = end[4:6] - end[6:8]
    return {"theta": np.arctan2(out[1], out[0]), "r_min": r_min,
            "energy": energy, "L": ang_mom,
            "T": 0.5 * M2 * end[6:8] @ end[6:8],
            "psi": np.arctan2(end[5], end[4])}


def recoil_energy(theta):
    return 4 * M1 * M2 / (M1 + M2) ** 2 * E_LAB * np.sin(theta / 2) ** 2


def lab_angle(theta):
    return np.arctan2(np.sin(theta), np.cos(theta) + M1 / M2)


def cross_section(p, potential):
    """(p/sin theta)|dp/dtheta| by a central difference, area per sr."""
    step = 1e-4 * p
    slope = (deflection(p + step, E_cm, potential)
             - deflection(p - step, E_cm, potential)) / (2 * step)
    return p / (np.sin(deflection(p, E_cm, potential)) * abs(slope))


def rutherford_section(theta):
    return (d / 4) ** 2 / np.sin(theta / 2) ** 4


# Deflection integral and conservation laws against the equations of motion
p_example = 0.1
runs = {p: trajectory(p) for p in (0.02, p_example, 0.3)}
for p, run in runs.items():
    theta = deflection(p, E_cm, V)
    assert abs(run["theta"] - theta) < 1e-7
    assert abs(run["r_min"] - closest(p, E_cm, V)) < 1e-7
    assert abs(run["energy"] / E_cm - 1) < 1e-7
    assert abs(run["L"] / (mu * v0 * p) - 1) < 1e-7
    assert abs(run["T"] / recoil_energy(theta) - 1) < 1e-6
    assert abs(run["psi"] - lab_angle(theta)) < 1e-7
    assert abs(radial_deflection(p, E_cm, V) - theta) < 1e-6

# Unscreened quadrature against the closed Rutherford forms
for p in (0.02, 0.1, 0.5, 2.0):
    theta = deflection(p, E_cm, coulomb)
    assert abs(theta - 2 * np.arctan(d / (2 * p))) < 1e-9
    r0_formula = (d + np.sqrt(d**2 + 4 * p**2)) / 2
    assert abs(closest(p, E_cm, coulomb) - r0_formula) < 1e-12
    ratio = cross_section(p, coulomb) / rutherford_section(theta)
    assert abs(ratio - 1) < 1e-6

# In this model screening lowers theta, and theta falls steadily with p
p_grid = np.geomspace(0.002, 1.5, 60)
theta_grid = np.array([deflection(p, E_cm, V) for p in p_grid])
assert np.all(np.diff(theta_grid) < 0)
assert np.all(theta_grid < 2 * np.arctan(d / (2 * p_grid)))

# Removal of screening, including the predicted first correction
slope_c = float(A @ B)
limit_rows = []
for scale in (1, 10, 100, 1000, 10000):
    a = scale * a_screen
    theta = deflection(p_example, E_cm, screened(a))
    change = np.tan(theta / 2) * 2 * p_example / d - 1
    predicted = -slope_c * d / (2 * a)
    limit_rows.append((scale, theta, change, predicted))
errors = [abs(row[2] / row[3] - 1) for row in limit_rows]
assert errors[2] > errors[3] > errors[4] and errors[4] < 0.005


# Distant collisions: impulse formula becomes accurate as energy rises
def impulse_angle(p, energy):
    return C / (energy * a_screen) * np.sum(A * B * k1(B * p / a_screen))


p_far = 1.0
impulse_errors = [abs(deflection(p_far, f * E_cm, V)
                      / impulse_angle(p_far, f * E_cm) - 1)
                  for f in (1, 10, 100)]
assert impulse_errors[2] < impulse_errors[1] / 8
assert impulse_errors[2] < 2e-3

# Worked example and a four-node midpoint rule for following by hand
r0 = closest(p_example, E_cm, V)
theta = deflection(p_example, E_cm, V)
theta_R = 2 * np.arctan(d / (2 * p_example))
alpha4 = (np.arange(4) + 0.5) * np.pi / 8
f4 = inverse_root(alpha4, p_example, E_cm, V, r0)
theta4 = np.pi * (1 - np.mean(f4))
assert abs(theta4 - theta) < 0.03
speed_SI = np.sqrt(2 * E_LAB * const.e / (M1 * const.atomic_mass))
L_over_hbar = (mu * const.atomic_mass * speed_SI * p_example * 1e-10
               / const.hbar)
deg = np.degrees

print(f"masses M1, M2 = {M1:.0f}, {M2:.0f} u; charges Z = {Z1}, {Z2}")
print(f"laboratory energy E0 = {E_LAB:.0f} eV")
print(f"reduced mass = {mu:.4f} u")
print(f"centre-of-mass energy E = {E_cm:.2f} eV")
print(f"e^2 = {E2:.4f} eV angstrom")
print(f"C = Z1 Z2 e^2 = {C:.2f} eV angstrom")
print(f"Bohr radius = {BOHR:.5f} angstrom")
print(f"screening length a = {a_screen:.5f} angstrom")
print(f"d = C/E = {d:.5f} angstrom")
print("Moliere A:", A, " B:", B, f" c = sum A B = {slope_c:.3f}")
print(f"example p = {p_example:.2f} angstrom, L/hbar = {L_over_hbar:.0f}")
print(f"screened r0 = {r0:.5f} angstrom")
print(f"Coulomb r0 = {closest(p_example, E_cm, coulomb):.5f} angstrom")
print(f"V(r0)/E = {float(V(r0)) / E_cm:.5f}, (p/r0)^2 = "
      f"{(p_example / r0) ** 2:.5f}")
print("four nodes: alpha (degree), (1+h)^(-1/2)")
for angle, value in zip(alpha4, f4):
    print(f"  {deg(angle):.2f}  {value:.5f}")
print(f"four-node theta = {deg(theta4):.3f} degree")
print(f"converged theta = {deg(theta):.4f} degree = {theta:.5f} rad")
print(f"trajectory theta = {deg(runs[p_example]['theta']):.4f} degree")
print(f"Rutherford theta = {deg(theta_R):.4f} degree")
print(f"recoil energy, screened = {recoil_energy(theta):.1f} eV")
print(f"recoil energy, trajectory = {runs[p_example]['T']:.1f} eV")
print(f"recoil energy, Rutherford = {recoil_energy(theta_R):.1f} eV")
print(f"laboratory angle, screened = {deg(lab_angle(theta)):.3f} degree")
print(f"dsigma/dOmega, screened = {cross_section(p_example, V):.5f} "
      "angstrom^2/sr")
print(f"dsigma/dOmega, Rutherford at same theta = "
      f"{rutherford_section(theta):.5f} angstrom^2/sr")
print("p (angstrom), theta screened, theta Rutherford (degree)")
for p in (0.02, 0.05, 0.1, 0.2, 0.5, 1.0):
    print(f"  {p:.2f}  {deg(deflection(p, E_cm, V)):.4f}  "
          f"{deg(2 * np.arctan(d / (2 * p))):.4f}")
print("a multiplier, theta (degree), relative change of tan(theta/2),")
print("  first-order prediction of that change")
for scale, angle, change, predicted in limit_rows:
    print(f"  {scale}  {deg(angle):.4f}  {change:.4e}  {predicted:.4e}")
print(f"impulse theta at p = {p_far:.1f} angstrom: "
      f"{deg(impulse_angle(p_far, E_cm)):.4f} degree")
print("impulse relative errors at E, 10E, 100E: "
      + ", ".join(f"{error:.2e}" for error in impulse_errors))
print("no test failed")
```

Output:

```
masses M1, M2 = 11, 28 u; charges Z = 5, 14
laboratory energy E0 = 10000 eV
reduced mass = 7.8974 u
centre-of-mass energy E = 7179.49 eV
e^2 = 14.3996 eV angstrom
C = Z1 Z2 e^2 = 1007.98 eV angstrom
Bohr radius = 0.52918 angstrom
screening length a = 0.14224 angstrom
d = C/E = 0.14040 angstrom
Moliere A: [0.35 0.55 0.1 ]  B: [0.3 1.2 6. ]  c = sum A B = 1.365
example p = 0.10 angstrom, L/hbar = 521
screened r0 = 0.13544 angstrom
Coulomb r0 = 0.19238 angstrom
V(r0)/E = 0.45486, (p/r0)^2 = 0.54514
four nodes: alpha (degree), (1+h)^(-1/2)
  11.25  0.73810
  33.75  0.74961
  56.25  0.76286
  78.75  0.77033
four-node theta = 44.059 degree
converged theta = 44.0436 degree = 0.76871 rad
trajectory theta = 44.0436 degree
Rutherford theta = 70.1364 degree
recoil energy, screened = 1138.8 eV
recoil energy, trajectory = 1138.8 eV
recoil energy, Rutherford = 2673.9 eV
laboratory angle, screened = 32.021 degree
dsigma/dOmega, screened = 0.01679 angstrom^2/sr
dsigma/dOmega, Rutherford at same theta = 0.06232 angstrom^2/sr
p (angstrom), theta screened, theta Rutherford (degree)
  0.02  133.3918  148.1947
  0.05  83.6514  109.0779
  0.10  44.0436  70.1364
  0.20  17.7675  38.6813
  0.50  3.5153  15.9838
  1.00  0.7179  8.0310
a multiplier, theta (degree), relative change of tan(theta/2),
  first-order prediction of that change
  1  44.0436  -4.2382e-01  -6.7366e-01
  10  65.8790  -7.7032e-02  -6.7366e-02
  100  69.7461  -7.2260e-03  -6.7366e-03
  1000  70.0996  -6.8250e-04  -6.7366e-04
  10000  70.1327  -6.7492e-05  -6.7366e-05
impulse theta at p = 1.0 angstrom: 0.7240 degree
impulse relative errors at E, 10E, 100E: 8.37e-03, 8.44e-04, 8.45e-05
no test failed
```
